# Steady Passive-Film Thickness and Its Linear Potential Dependence in the Point-Defect Model, part 1

(Sections cited here and not found follow in the second part.)

## The thickness law from site balance and interface rates

Anyone who computes the electric field in a passive film from its thickness at several electrode potentials must decide which part of a potential step to assign to the film. Suppose the steady thickness rises by 2.0 nm per volt. If the field does not change with thickness and the film takes the whole step, the field is the inverse slope, 5.0 MV/cm. If 30 per cent of the step falls at the boundary between film and solution, the same slope means 3.5 MV/cm. The point-defect model shows when the film takes all that the boundary with the solution leaves over; the share of that boundary must be known separately. The model also states when a steady thickness exists and when it is linear in potential.

The model concerns a compact oxide \(\mathrm{MO}_{\chi/2}\) of thickness \(L\) on a metal M, where \(\chi\) is the cation charge in the oxide. The coordinate \(x\) runs from metal to solution. Let \(\phi_{mf}\) be the potential of the metal minus that of the film just outside it, and \(\phi_{fs}\) the potential of the film at its outer face minus that of the solution. A field \(E>0\) points outward, so the potential falls by \(EL\) across the film if \(E\) is uniform. The three drops add up to the electrode potential,

\[
V=\phi_{mf}+EL+\phi_{fs}. \tag{1}
\]

A reference electrode adds a constant to \(V\), which is absorbed in the constant \(\phi_0\) below.

Two assumptions about these drops define the model. First, \(E\) depends neither on \(V\) nor on \(L\). This is a premise. Poisson's equation does not supply it, since any net charge in the film makes the field vary with position. Secondly, the outer drop is linear in potential and pH,

\[
\phi_{fs}=\alpha V+\beta\,\mathrm{pH}+\phi_0 . \tag{2}
\]

The number \(\alpha\) is the share of a potential change taken by the film/solution interface. The coefficient \(\beta\) is usually negative, because an oxide surface in a more alkaline solution loses protons and becomes more negative.

The film contains cation vacancies \(V_M\), cation interstitials \(M_i\) and oxygen vacancies \(V_O\). Relative to the perfect lattice their charges are \(-\chi\), \(+\chi\) and \(+2\), in units of the elementary charge \(e\). A cation or an oxygen ion on its own site, \(M_M\) or \(O_O\), has relative charge zero. With m for a metal atom, three reactions occur at the metal side:

\[
\begin{aligned}
\mathrm{m}+V_M&\to M_M+\chi e^-, &(\mathrm{R1})\\
\mathrm{m}&\to M_i+\chi e^-, &(\mathrm{R2})\\
\mathrm{m}&\to M_M+\tfrac{\chi}{2}V_O+\chi e^-. &(\mathrm{R3})
\end{aligned}
\]

Four occur at the solution side, where the metal leaves with oxidation number \(\delta\):

\[
\begin{aligned}
M_M&\to M^{\delta+}+V_M+(\delta-\chi)e^-, &(\mathrm{R4})\\
M_i&\to M^{\delta+}+(\delta-\chi)e^-, &(\mathrm{R5})\\
V_O+\mathrm{H_2O}&\to O_O+2\mathrm{H}^+, &(\mathrm{R6})\\
\mathrm{MO}_{\chi/2}+\chi\mathrm{H}^+&\to M^{\delta+}+\tfrac{\chi}{2}\mathrm{H_2O}+(\delta-\chi)e^-. &(\mathrm{R7})
\end{aligned}
\]

The thickness follows from counting lattice sites. In R1 a vacant cation site becomes occupied, and in R4 an occupied one becomes vacant; the number of sites is unchanged. R2 and R5 involve interstitial ions, which own no regular site. R6 fills an oxygen site that already exists. R3 creates one occupied cation site together with \(\chi/2\) oxygen sites, which are vacant at first, and so extends the lattice by one oxide unit. R7 removes one such unit. If \(R_3\) and \(R_7\) are the rates of these two reactions in moles per unit area and time, and \(\Omega\) is the molar volume of the oxide, then

\[
\frac{dL}{dt}=\Omega\,(R_3-R_7). \tag{3}
\]

The other five reactions carry current and transport matter, but they do not appear in this balance. They could act on \(L\) indirectly, by changing a defect concentration on which \(R_3\) or \(R_7\) depends. For now R3 is taken to be irreversible, so that its rate contains no vacancy concentration. The second half removes this restriction.

The dependence of \(R_3\) on potential comes from the electrical work of the reaction. Its products are vacancies of total charge \(+\chi e\) in the film and \(\chi\) electrons in the metal. With \(\phi_m\) and \(\phi_f\) for the potentials on the two sides, the electrical energy changes by

\[
\chi e\,\phi_f-\chi e\,\phi_m=-\chi e\,\phi_{mf}. \tag{4}
\]

A positive \(\phi_{mf}\) therefore favours film formation. If a fraction \(\alpha_3\) of this energy appears in the activation barrier, the barrier falls by \(\alpha_3\chi e\phi_{mf}\). Writing \(g=e/(k_BT)\), with \(k_B\) the Boltzmann constant and \(T\) the temperature,

\[
R_3=k_3\exp(\alpha_3\chi g\,\phi_{mf}), \tag{5}
\]

where \(k_3\) is the rate at zero interfacial drop.

For R7, with \(\phi_s\) the potential of the solution and \(\phi_f\) now taken at the outer face of the film, the reactants include charge \(+\chi e\) on protons in the solution. The products include charge \(+\delta e\) in the solution and \(\delta-\chi\) electrons in the film. The change of electrical energy is

\[
\delta e\phi_s-(\delta-\chi)e\phi_f-\chi e\phi_s
=-(\delta-\chi)e\,\phi_{fs}. \tag{6}
\]

With a transfer coefficient \(\alpha_7\) and a reaction order \(n\) in the proton concentration, taken relative to 1 mol/L,

\[
R_7=k_7\,10^{-n\,\mathrm{pH}}
\exp[\alpha_7(\delta-\chi)g\,\phi_{fs}]. \tag{7}
\]

If dissolution leaves the oxidation number unchanged, \(\delta=\chi\), no net charge crosses the interface and the exponential equals one. The dissolution rate is then independent of potential within this rate law. Electrons released when \(\delta>\chi\) must reach the metal, and their passage is assumed not to limit the rate.

A steady film requires \(R_3=R_7\). The logarithm of this equality is

\[
\ln k_3+\alpha_3\chi g\phi_{mf}
=\ln k_7-n\,\mathrm{pH}\ln10+\alpha_7(\delta-\chi)g\phi_{fs}. \tag{8}
\]

Move \(\ln k_3\) to the right, divide by \(\alpha_3\chi g\), and define

\[
q=\frac{\alpha_7(\delta-\chi)}{\alpha_3\chi}. \tag{9}
\]

The result is the drop that the metal/film interface must have in the steady state,

\[
\phi_{mf}=\frac{\ln(k_7/k_3)-n\,\mathrm{pH}\ln10}{\alpha_3\chi g}
+q\,\phi_{fs}. \tag{10}
\]

Equation (1) gives \(EL=V-\phi_{fs}-\phi_{mf}\). Inserting (10) collects the outer drop into the term \(-(1+q)\phi_{fs}\), and inserting (2) then gives

\[
\begin{aligned}
L_{ss}=\frac1E\Big\{&[1-(1+q)\alpha]V-(1+q)(\beta\,\mathrm{pH}+\phi_0)\\
&-\frac{\ln(k_7/k_3)-n\,\mathrm{pH}\ln10}{\alpha_3\chi g}\Big\}.
\end{aligned} \tag{11}
\]

Every coefficient in the braces is independent of \(V\), and so is \(E\). The steady thickness is therefore linear in potential, with slope

\[
m=\frac{dL_{ss}}{dV}=\frac{1-(1+q)\alpha}{E}. \tag{12}
\]

At fixed potential the coefficient of pH is \([\,n\ln10/(\alpha_3\chi g)-(1+q)\beta\,]/E\). Its first term says that a less acid solution dissolves the film more slowly when \(n>0\). Its second term comes from the outer potential drop. Equation (11) describes a film where it gives \(L_{ss}>0\); a negative value means that the model has no steady film at that potential.

For \(\delta=\chi\), \(q=0\) and the slope is \((1-\alpha)/E\). The physical reason is visible in (10): \(\phi_{mf}\) no longer depends on \(V\). Dissolution proceeds at a fixed rate, formation must match it, and formation can do so at one value of \(\phi_{mf}\). When \(V\) is raised by \(\Delta V\), the outer interface takes \(\alpha\Delta V\). The remainder first appears at the metal/film interface and accelerates R3. The film thickens until its own drop has taken up \((1-\alpha)\Delta V\) and \(\phi_{mf}\) is back at its pinned value. At fixed field, that drop needs an added thickness \((1-\alpha)\Delta V/E\). The transfer coefficient, the rate constants and the temperature enter the intercept but not this slope, provided \(\alpha\) and \(E\) are themselves held fixed.

The same argument shows what the constant field contributes. With \(\phi_{mf}\) pinned, the film drop \(EL\) equals \((1-\alpha)V\) plus a constant, whatever the field does. If the mean field \(E\) depends on thickness, differentiation gives

\[
\left(E+L\frac{dE}{dL}\right)\frac{dL_{ss}}{dV}=1-\alpha. \tag{13}
\]

A field that rises with thickness lowers the slope below \((1-\alpha)/E\). A constant field is sufficient for a straight line, but it is not necessary: the bracket is also constant if \(E=E_0+C/L\), with constants \(E_0\) and \(C\), because then \(EL=E_0L+C\). A straight plot of thickness against potential is thus compatible with the model's premise without proving it.

When dissolution raises the oxidation number, \(\delta>\chi\) and \(q>0\). A higher potential then accelerates dissolution too, and a larger \(\phi_{mf}\) is needed to keep pace. The slope stays positive if \((1+q)\alpha<1\) and is negative if \((1+q)\alpha>1\). Take the round parameters \(\chi=3\), \(\delta=6\), \(\alpha=0.30\), \(\alpha_3=0.15\), \(\alpha_7=0.50\) and \(E=3.0\) MV/cm, which is 0.30 V/nm. Then \(q=0.50\times3/(0.15\times3)=3.33\), \((1+q)\alpha=1.30\), and the slope is \(-0.30/0.30=-1.0\) nm/V. Solving the rate balance numerically for one choice of rate constants gave 2.57 nm at 1.0 V and 2.37 nm at 1.2 V, in agreement. The film persists in this range but thins as the potential rises.

It remains to show that the film approaches the steady thickness. At fixed \(V\) and pH, equations (1) and (5) make the growth rate proportional to \(e^{-bL}\), with

\[
b=\alpha_3\chi gE. \tag{14}
\]

Let \(G\) be the value of \(\Omega R_3\) extrapolated to \(L=0\), and let \(w=\Omega R_7\) be the thickness dissolved per unit time. Equation (3) becomes

\[
\frac{dL}{dt}=Ge^{-bL}-w. \tag{15}
\]

The substitution \(u=e^{bL}\) makes it linear. Since \(du/dt=bu\,dL/dt\),

\[
\frac{du}{dt}=bG-bwu. \tag{16}
\]

The stationary value is \(u_{ss}=G/w=e^{bL_{ss}}\), and the deviation \(u-u_{ss}\) decays as \(e^{-bwt}\). For an initial thickness \(L_0\), dividing the solution by \(u_{ss}\) and taking the logarithm yields

\[
L(t)=L_{ss}+\frac1b\ln\!\left[1+
\left(e^{b(L_0-L_{ss})}-1\right)e^{-t/\tau}\right],
\qquad \tau=\frac1{bw}. \tag{17}
\]

Every starting thickness leads to \(L_{ss}\). A film much thicker than \(L_{ss}\) first thins at the constant rate \(w\): as long as the exponential term dominates the bracket, (17) reduces to \(L=L_0-t/(b\tau)=L_0-wt\). A much thinner film grows logarithmically before it levels off.

With R3 irreversible, as assumed here, dissolution is essential to the steady state. With \(w=0\), equation (16) gives \(u=u_0+bGt\), where \(u_0=e^{bL_0}\). Division by \(u_0\) and a logarithm give

\[
L(t)=L_0+\frac1b\ln(1+br_0t),\qquad r_0=Ge^{-bL_0}, \tag{18}
\]

where \(r_0\) is the initial growth rate. This thickness has no upper bound. At long times each tenfold increase of time adds \(\ln10/b\). A thickness measured on a nearly insoluble film is then a record of the waiting time, and (11) does not apply to it.

## A tungsten oxide film and the limits of the law

The symbols carried over are these. The electrode potential \(V\) is the sum of the metal/film drop \(\phi_{mf}\), the film drop \(EL\) and the film/solution drop \(\phi_{fs}=\alpha V+\beta\,\mathrm{pH}+\phi_0\). The oxide has cation charge \(\chi\), and the metal dissolves with oxidation number \(\delta\). Film formation has rate \(R_3=k_3\exp(\alpha_3\chi g\phi_{mf})\), with \(g=e/(k_BT)\), and film dissolution has rate \(R_7\). The molar volume is \(\Omega\), the film loses thickness at the rate \(w=\Omega R_7\), and \(b=\alpha_3\chi gE\). For \(\delta=\chi\) and dissolution independent of pH, the steady state obeys

\[
\phi_{mf}^*=\frac{\ln(k_7/k_3)}{\alpha_3\chi g},\qquad
L_{ss}=\frac{(1-\alpha)V-\beta\,\mathrm{pH}-\phi_0-\phi_{mf}^*}{E}. \tag{19}
\]

The slope is \(m=(1-\alpha)/E\), and small deviations decay with the time constant \(\tau=1/(bw)\).

Tungsten in an acid solution is a suitable case, because the metal is hexavalent both in \(\mathrm{WO_3}\) and in the dissolved tungstate, so \(\chi=\delta=6\). Tungstate is not a bare \(\mathrm{W^{6+}}\) ion, but the conclusion about charge survives: neutral oxide and water become tungstate and protons, whose charges cancel and which all lie in the solution. No net charge crosses the interface.

The following parameters are rough and typical in size: \(E=3.5\) MV/cm, or 0.35 V/nm; \(\alpha=0.30\); \(\alpha_3=0.20\); \(\beta=-0.040\) V per pH unit; \(\phi_0=0.10\) V; pH 2.0; and \(T=298.15\) K. The oxide dissolves at a rate equivalent to 1.0 µA/cm², which at six electrons per tungsten atom is \(k_7=1.73\times10^{-12}\) mol/(cm² s). The formation constant is set to \(k_3=1.0\times10^{-15}\) in the same unit.

With \(k_BT/e=0.02569\) V and \(\ln(k_7/k_3)=7.454\), the pinned drop is

\[
\phi_{mf}^*=\frac{7.454\times0.02569}{0.20\times6}=0.160\ \mathrm{V}. \tag{20}
\]

At 1.0 V the outer drop is \(0.30-0.08+0.10=0.32\) V. The film must take the remaining \(1.00-0.32-0.16=0.52\) V, so its thickness is \(0.52/0.35=1.49\) nm. At 2.0, 3.0 and 4.0 V the same steps give 3.49, 5.49 and 7.49 nm. Numerical integration of the growth equation from an initial thickness of 12 nm ended at these four values. The slope is \(0.70/0.35=2.0\) nm/V. Of each added volt, 0.70 V falls across the film, 0.30 V at the solution side and nothing at the metal side.

The line reaches zero thickness at 0.257 V, but a continuous thickness loses its meaning before that. With a rough layer spacing of 0.38 nm, the film at 1.0 V has about four layers, and one layer corresponds to \(0.38/2.0=0.19\) V. Near the onset the straight line can at best describe an average over the surface. At fixed potential, one pH unit adds \(0.040/0.35=0.11\) nm.

With a constant field and dissolution that leaves the oxidation number unchanged, the steady thickness is linear in potential with slope \((1-\alpha)/E\), which is 2.0 nm/V in the tungsten example. It remains to see how quickly this film follows a change of potential, and how reversible formation, the charge of the vacancies and temperature affect the law.
